# Broken bonds in a silicon dislocation core can pair up: verification in Python

```python
# RESULT UNDER TEST: a 30-degree partial dislocation in silicon has one broken
# bond per period b along its core.  Paired along the line, these leave the gap
# open.  Left unpaired, they put the filling limit among levels at the conduction
# edge in this model.  A leftover unpaired atom also moves the limit to that edge,
# with no level inside the gap at k=0; saturating its free orbital puts the limit
# back in the gap.
# Left out: direct coupling between neighbouring core atoms that share no bond,
# about 1 eV at distance b by the 1/r^2 rule.  It would spread the levels of an
# unpaired row deep into the gap and bring levels of a leftover atom into the
# upper part of the gap, so the printed positions of both hold only without it.
# Symbols: d bond length, b period along the line, h spacing of atomic rows,
# slip = Shockley partial vector, alpha/beta Keating constants, V.. hoppings.
# Lengths in angstrom and energies in eV inside; lengths are printed in nm.
# Geometry: Keating model.  Levels: sp3s* tight binding (Vogl), hopping ~ 1/r^2.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.sparse import csr_matrix

a_lat = 5.431
d = a_lat * np.sqrt(3) / 4
b = a_lat / np.sqrt(2)
h = b * np.sqrt(3) / 2
a1 = np.array([b, 0, 0])
a2 = np.array([b / 2, h, 0])
a3 = np.array([b / 2, h / 3, 4 * d / 3])
tau = np.array([b / 2, h / 3, d / 3])
slip = np.array([b / 2, h / 3, 0])
ev_per_A2 = const.e / 1e-20                 # N/m in one eV/angstrom^2
alpha_si, beta_si = 48.5, 13.8              # N/m
alpha, beta = alpha_si / ev_per_A2, beta_si / ev_per_A2

# Vogl parameters for silicon, turned into two-centre integrals
Es, Ep, Ex = -4.2, 1.715, 6.685
Vss = -8.3 / 4
Vsp = 5.7292 * np.sqrt(3) / 4
Vxp = 5.3749 * np.sqrt(3) / 4
Vpps = (1.715 + 2 * 4.575) / 4
Vppp = (1.715 - 4.575) / 4


class Network:
    """Bond network; rows 1..m above the glide plane of layer 0 are slipped.
    pairs lists the i for which core atoms i and i+1 of a row are bonded."""

    def __init__(self, nx, ny, nz, m=0, pairs=()):
        self.n = 2 * nx * ny * nz
        frac = (m - 0.5) / ny if m else 0.0
        cell = np.array([nx * a1, ny * a2, nz * a3 + frac * slip])

        def site(i, j, k, sub):
            idx = (((i % nx) * ny + j % ny) * nz + k % nz) * 2 + sub
            return idx, (i // nx, j // ny, k // nz)

        first, second, image, target = [], [], [], []

        def add(p, q, vec):
            first.append(p[0])
            second.append(q[0])
            image.append(np.subtract(q[1], p[1]))
            target.append(vec)

        for i, j, k in itertools.product(range(nx), range(ny), range(nz)):
            up = site(i, j, k, 1)
            links = [(0, 0, 0), (1, 0, 0), (0, 1, 0)]
            if m and k == 0 and 1 <= j < m:
                links = [(1, 0, 1), (0, 1, 1), (1, 1, 1)]
            elif m and k == 0 and j == m:
                links = [(1, 0, 1), (0, 1, 0)]
            for di, dj, slipped in links:
                add(up, site(i + di, j + dj, k, 0),
                    di * a1 + dj * a2 - tau - slipped * slip)
            add(up, site(i, j, k + 1, 0), np.array([0, 0, d]))
        self.n_plain = len(first)
        for i in pairs:
            for row, sub in ((1, 0), (m, 1)):
                add(site(i, row, 0, sub), site(i + 1, row, 0, sub),
                    np.array([d, 0, 0]))
        self.i, self.j = np.array(first), np.array(second)
        self.image = np.array(image)
        self.offset = self.image @ cell
        nb = len(first)
        rows = np.arange(nb)
        self.D = csr_matrix((np.r_[np.ones(nb), -np.ones(nb)],
                             (np.r_[rows, rows], np.r_[self.j, self.i])),
                            shape=(nb, self.n))
        self.coord = np.bincount(np.r_[self.i, self.j], minlength=self.n)
        self.lone = np.where(self.coord == 3)[0]
        self.ends = [[] for _ in range(self.n)]
        for q in range(nb):
            self.ends[self.i[q]].append((q, 1))
            self.ends[self.j[q]].append((q, -1))
        ang = [(p[0], q[0], p[1] * q[1]) for e in self.ends
               for p, q in itertools.combinations(e, 2)]
        self.p, self.q, self.sg = np.array(ang).T
        na = len(ang)
        one = np.ones(na)
        self.P = csr_matrix((one, (np.arange(na), self.p)), shape=(na, nb))
        self.Q = csr_matrix((one, (np.arange(na), self.q)), shape=(na, nb))
        # smooth start: least-squares fit of all bond vectors to their targets
        lap = (self.D.T @ self.D).toarray() + 1.0 / self.n
        self.pos = np.linalg.solve(lap, self.D.T @ (np.array(target) - self.offset))
        self.r = self.D @ self.pos + self.offset

    def strain(self, r):
        """Keating energy and its derivative with respect to bond vectors."""
        kb, ka = 3 * alpha / (8 * d**2), 3 * beta / (8 * d**2)
        st = (r**2).sum(1) - d**2
        be = self.sg * (r[self.p] * r[self.q]).sum(1) + d**2 / 3
        w = (2 * ka * be * self.sg)[:, None]
        g = 4 * kb * st[:, None] * r
        g = g + self.P.T @ (w * r[self.q]) + self.Q.T @ (w * r[self.p])
        return kb * (st**2).sum() + ka * (be**2).sum(), g

    def relax(self):
        def fun(x):
            e, g = self.strain(self.D @ x.reshape(-1, 3) + self.offset)
            return e, (self.D.T @ g).ravel()
        res = minimize(fun, self.pos.ravel(), jac=True, method="L-BFGS-B",
                       options=dict(maxiter=4000, maxfun=6000, ftol=1e-15,
                                    gtol=1e-4, maxcor=20))
        self.pos = res.x.reshape(-1, 3)
        self.r = self.D @ self.pos + self.offset
        self.energy = res.fun
        self.force = np.abs(fun(res.x)[1]).max()
        assert self.force < 0.01, self.force
        return self


def hopping_block(vec):
    """sp3s* hopping matrix between two atoms joined by vec."""
    r = np.linalg.norm(vec)
    u = vec / r
    m = np.zeros((5, 5))
    m[0, 0] = Vss
    m[0, 1:4], m[1:4, 0] = Vsp * u, -Vsp * u
    m[4, 1:4], m[1:4, 4] = Vxp * u, -Vxp * u
    m[1:4, 1:4] = (Vpps - Vppp) * np.outer(u, u) + Vppp * np.eye(3)
    return m * (d / r)**2


def free_orbital(net, atom):
    """s-p orbital of a threefold atom that its three neighbours cannot bond."""
    rows = []
    for q, sign in net.ends[atom]:
        vec = sign * net.r[q]
        inward = np.r_[1, -np.sqrt(3) * vec / np.linalg.norm(vec)] / 2
        rows.append(hopping_block(vec)[:4, :4] @ inward)
    return np.linalg.svd(np.array(rows))[2][3]


def levels(net, k=(0, 0, 0), extra=0, pair_scale=1.0, vectors=False,
           saturate=False, shift=0.0):
    """Levels around the filling limit: highest filled, lowest empty, +-extra.
    saturate removes the free orbitals with one electron each;
    shift is added to the orbital energies of the threefold atoms."""
    H = np.zeros((5 * net.n, 5 * net.n), complex)
    phase = np.exp(1j * (net.image @ np.array(k, float)))
    for q in range(len(net.i)):
        s = pair_scale if q >= net.n_plain else 1.0
        i, j = 5 * net.i[q], 5 * net.j[q]
        H[i:i + 5, j:j + 5] += s * phase[q] * hopping_block(net.r[q])
    H = H + H.conj().T
    H[np.diag_indices_from(H)] += np.tile([Es, Ep, Ep, Ep, Ex], net.n)
    nf = 2 * net.n
    for atom in net.lone:
        c = 5 * atom
        H[c:c + 5, c:c + 5] += shift * np.eye(5)
        if saturate:
            f = free_orbital(net, atom)
            H[c:c + 4, c:c + 4] += 1e4 * np.outer(f, f)
    if saturate:
        nf -= len(net.lone) // 2
    if np.abs(H.imag).max() < 1e-10:
        H = H.real.copy()
    sel = [nf - 1 - extra, nf + extra]
    if not vectors:
        return eigh(H, eigvals_only=True, subset_by_index=sel)
    e, v = eigh(H, subset_by_index=sel)
    return e, (np.abs(v)**2).reshape(net.n, 5, -1).sum(1)


pi = np.pi
# --- bulk checks: elastic stiffness and band gap
prim = Network(1, 1, 1)
eps = 1e-4
vol = a_lat**3 / 4
curv = sum(prim.strain(prim.r * (1 + s * eps))[0] for s in (1, -1))
B_num = curv / (9 * vol * eps**2) * const.e / 1e-30 / 1e9
B_formula = np.sqrt(3) * (3 * alpha_si + beta_si) / (12 * d * 1e-10) / 1e9
assert abs(B_num / B_formula - 1) < 1e-3
bulk = np.array([levels(prim, (t * pi, t * pi, 0)) for t in np.linspace(0, 1, 101)])
Ev, Ec = bulk[:, 0].max(), bulk[:, 1].min()
gap_bulk = Ec - Ev
assert abs(Ev) < 1e-6 and 1.0 < gap_bulk < 1.3

# --- coupling of two facing sp3 hybrids: matrix element against closed form
u = np.array([1.0, 2.0, 2.0]) / 3
hyb1 = np.r_[1, np.sqrt(3) * u, 0] / 2
hyb2 = np.r_[1, -np.sqrt(3) * u, 0] / 2
t_pair = (Vss - 2 * np.sqrt(3) * Vsp - 3 * Vpps) / 4
assert abs(hyb1 @ hopping_block(d * u) @ hyb2 - t_pair) < 1e-10

# --- chain formulas: gap of a paired ring, level at a pairing fault
t1, t2, ns = 1.0, 0.6, 40
ring = np.zeros((ns, ns))
for s in range(ns):
    ring[s, (s + 1) % ns] = ring[(s + 1) % ns, s] = t1 if s % 2 == 0 else t2
er = np.linalg.eigvalsh(ring)
assert abs(er[ns // 2] - er[ns // 2 - 1] - 2 * abs(t1 - t2)) < 1e-9
half = [t2, t1] * 10
hops = np.array(half[::-1] + half)
ef, vf = np.linalg.eigh(np.diag(hops, 1) + np.diag(hops, -1))
mid = np.where(np.abs(ef) < abs(t1 - t2) / 2)[0]
qr = t2 / t1
w_chain = vf[20, mid[0]]**2
assert len(mid) == 1 and abs(ef[mid[0]]) < 1e-9
assert abs(w_chain - (1 - qr**2) / (1 + qr**2)) < 1e-4

# --- dislocation dipoles
ny, nz, m = 10, 5, 5
unpaired = Network(1, ny, nz, m).relax()
paired = Network(2, ny, nz, m, pairs=[0]).relax()
leftover = Network(3, ny, nz, m, pairs=[0]).relax()
assert len(unpaired.lone) == 2 and set(unpaired.coord) == {3, 4}
assert set(paired.coord) == {4}
assert len(leftover.lone) == 2
lengths = np.linalg.norm(paired.r, axis=1)
pair_len = lengths[paired.n_plain:]
assert pair_len.max() < 1.1 * d
cost = (paired.energy - 2 * unpaired.energy) / 2
bond_energy = 4.6 / 2                       # rough cohesive energy per atom / 2
assert cost < bond_energy

# unpaired row: levels at the filling limit, then with free orbitals saturated
band = np.array([levels(unpaired, (k, 0, 0)) for k in np.linspace(0, pi, 7)])
gap_unpaired = band[:, 1].min() - band[:, 0].max()
_, w = levels(unpaired, (pi / 2, 0, 0), vectors=True)
w_unpaired = w[unpaired.lone].sum(0).mean()
assert gap_unpaired < 0.1
assert w_unpaired > 0.15
row_sat = np.array([levels(unpaired, (k, 0, 0), saturate=True) for k in (0, pi)])
v_row, c_row = row_sat[:, 0].max(), row_sat[:, 1].min()
assert c_row - v_row > gap_unpaired + 0.2

# paired row against perfect crystal, same cell size (without the tilt) and k
ks = [(0, 0, 0), (pi, 0, 0), (0, pi, 0), (0, 0, pi)]


def edges(net):
    e = np.array([levels(net, k) for k in ks])
    return e[:, 0].max(), e[:, 1].min()


v_cr, c_cr = edges(Network(2, ny, nz))
v_pr, c_pr = edges(paired)
gap_paired = c_pr - v_pr
assert gap_paired > 0.4 * gap_bulk
v_sm, c_sm = edges(Network(2, ny, nz - 1, m, pairs=[0]).relax())

# same atoms, new bonds switched off step by step
scan = {s: levels(paired, extra=3, pair_scale=s) for s in (1.0, 0.5, 0.0)}
gaps = {s: e[4] - e[3] for s, e in scan.items()}
lo, hi = scan[1.0][3], scan[1.0][4]
back = int(((scan[0.0] > lo + 1e-3) & (scan[0.0] < hi - 1e-3)).sum())
assert gaps[0.0] < 0.7 * gaps[1.0] and back >= 2

# --- screened repulsion, one unpaired atom in three
eps_r = 11.7
coul = const.e / (4 * pi * const.epsilon_0 * eps_r * 1e-10)
e_left, w = levels(leftover, extra=1, vectors=True)
w_left = w[leftover.lone][:, 1:3].sum(0).mean()
gap_left = e_left[2] - e_left[1]
v_sat, c_sat = levels(leftover, saturate=True)
assert gap_left < 0.5 * gap_paired
assert c_sat - v_sat > 2 * gap_left
in_gap = int(((e_left > v_sat + 1e-3) & (e_left < c_sat - 1e-3)).sum())
# a filled free orbital is pushed up by repulsion, an emptied one comes down
centre = (e_left[1] + e_left[2]) / 2
push = coul / d * (1 if centre - v_sat < c_sat - centre else -1)
e_push, w = levels(leftover, extra=1, vectors=True, shift=push)
w_push = w[leftover.lone][:, 1:3].sum(0).mean()


def free_energy(net):
    fs2 = free_orbital(net, net.lone[0])[0]**2
    return fs2, Es * fs2 + Ep * (1 - fs2)


# --- densities and thermal energy
rho, unpaired_fraction = 1e7, 0.02
n_all = 2 * rho / (b * 1e-8)
kT = const.k * 300 / const.e

print(f"lattice constant {a_lat/10:.4f} nm, bond length {d/10:.4f} nm")
print(f"period b {b/10:.4f} nm, row spacing h {h/10:.4f} nm")
print(f"partial slip length {np.linalg.norm(slip)/10:.4f} nm, "
      f"angle to line {np.degrees(np.arctan2(slip[1], slip[0])):.1f} deg")
print(f"Keating alpha {alpha_si} N/m, beta {beta_si} N/m")
print(f"bulk modulus: from energy {B_num:.1f} GPa, formula {B_formula:.1f} GPa")
print(f"bulk model gap {gap_bulk:.3f} eV (valence top at {abs(Ev):.3f} eV)")
print(f"sp3 hybrid energy {(Es+3*Ep)/4:.3f} eV")
print(f"coupling of facing hybrids at length d {t_pair:.3f} eV")
print(f"chain test t1={t1}, t2={t2}: gap {er[ns//2]-er[ns//2-1]:.3f}, "
      f"central weight at fault {w_chain:.3f}")
print(f"cell: {ny} rows, {nz} double layers, {unpaired.n} atoms per b")
print(f"cell row period {ny*h/10:.2f} nm, height {nz*4*d/30:.2f} nm")
print(f"threefold atoms per cell: unpaired {len(unpaired.lone)} (length b), "
      f"paired {len(paired.lone)} (2b), leftover {len(leftover.lone)} (3b)")
print("new bond lengths", np.round(pair_len / 10, 4), "nm")
print(f"new bond stretch, largest {100*(pair_len.max()/d-1):.1f} percent")
print(f"all bonds in paired cell: {lengths.min()/10:.4f} to {lengths.max()/10:.4f} nm")
print(f"strain cost per new bond {cost:.2f} eV, rough bond energy {bond_energy:.1f} eV")
print(f"largest residual force {max(unpaired.force, paired.force, leftover.force):.1e} eV/A")
for name, net in (("unpaired row", unpaired), ("leftover atom", leftover)):
    fs2, en = free_energy(net)
    print(f"free orbital, {name}: s share {fs2:.3f}, energy {en:.3f} eV")
print("unpaired row, levels at the filling limit, kb/pi: filled, empty (eV)")
for k, e in zip(np.linspace(0, 1, 7), band):
    print(f"   {k:.3f}: {e[0]:.3f}, {e[1]:.3f}")
print(f"unpaired: lowest empty minus highest filled {gap_unpaired:.3f} eV")
print(f"unpaired, kb=pi/2: weight on threefold atoms {w_unpaired:.2f}, "
      f"even spread would be {2/unpaired.n:.3f}")
print(f"unpaired row saturated: filled to {v_row:.3f}, empty from {c_row:.3f} eV")
print(f"crystal, same cell size and k: filled to {v_cr:.3f}, empty from {c_cr:.3f} eV")
print(f"paired: filled to {v_pr:.3f}, empty from {c_pr:.3f}, gap {gap_paired:.3f} eV")
print(f"paired, cell one double layer lower: gap {c_sm-v_sm:.3f} eV")
for s, g in gaps.items():
    print(f"new-bond hopping times {s}: gap at k=0 {g:.3f} eV")
print(f"levels back inside the k=0 gap with new bonds off: {back}")
print("   those around the filling limit:", np.round(scan[0.0], 3), "eV")
print("one in three unpaired, four levels at k=0:", np.round(e_left, 3), "eV")
print(f"   middle two: splitting {gap_left:.3f} eV, weight on threefold atoms {w_left:.3f}")
print(f"   free orbitals saturated: filled to {v_sat:.3f}, empty from {c_sat:.3f} eV")
print(f"   of the four levels, inside that saturated gap: {in_gap}")
print(f"   threefold atoms shifted by {push:+.2f} eV:", np.round(e_push, 3), "eV")
print(f"   middle two then have weight {w_push:.3f} on threefold atoms")
print(f"chosen screw dislocation density {rho:.0e} cm^-2")
print(f"broken bonds if none pair {n_all:.2e} cm^-3")
print(f"broken bonds at unpaired fraction {unpaired_fraction}: "
      f"{n_all*unpaired_fraction:.2e} cm^-3")
print(f"screened repulsion (permittivity {eps_r}): at distance d {coul/d:.2f} eV, "
      f"at distance b {coul/b:.2f} eV")
print(f"thermal energy at 300 K {kT:.4f} eV")
print("success")
```

Output:

```
lattice constant 0.5431 nm, bond length 0.2352 nm
period b 0.3840 nm, row spacing h 0.3326 nm
partial slip length 0.2217 nm, angle to line 30.0 deg
Keating alpha 48.5 N/m, beta 13.8 N/m
bulk modulus: from energy 97.8 GPa, formula 97.8 GPa
bulk model gap 1.171 eV (valence top at 0.000 eV)
sp3 hybrid energy 0.236 eV
coupling of facing hybrids at length d -4.704 eV
chain test t1=1.0, t2=0.6: gap 0.800, central weight at fault 0.471
cell: 10 rows, 5 double layers, 100 atoms per b
cell row period 3.33 nm, height 1.57 nm
threefold atoms per cell: unpaired 2 (length b), paired 0 (2b), leftover 2 (3b)
new bond lengths [0.2452 0.2452] nm
new bond stretch, largest 4.3 percent
all bonds in paired cell: 0.2269 to 0.2452 nm
strain cost per new bond 0.96 eV, rough bond energy 2.3 eV
largest residual force 9.2e-05 eV/A
free orbital, unpaired row: s share 0.000, energy 1.715 eV
free orbital, leftover atom: s share 0.000, energy 1.715 eV
unpaired row, levels at the filling limit, kb/pi: filled, empty (eV)
   0.000: 1.215, 1.240
   0.167: 1.225, 1.284
   0.333: 1.294, 1.303
   0.500: 1.264, 1.272
   0.667: 1.192, 1.207
   0.833: 1.198, 1.213
   1.000: 1.206, 1.220
unpaired: lowest empty minus highest filled -0.087 eV
unpaired, kb=pi/2: weight on threefold atoms 0.40, even spread would be 0.020
unpaired row saturated: filled to 0.139, empty from 1.216 eV
crystal, same cell size and k: filled to 0.000, empty from 1.188 eV
paired: filled to 0.150, empty from 1.197, gap 1.047 eV
paired, cell one double layer lower: gap 1.006 eV
new-bond hopping times 1.0: gap at k=0 1.058 eV
new-bond hopping times 0.5: gap at k=0 1.031 eV
new-bond hopping times 0.0: gap at k=0 0.134 eV
levels back inside the k=0 gap with new bonds off: 5
   those around the filling limit: [0.065 0.157 0.466 0.49  0.624 0.632 1.241 1.243] eV
one in three unpaired, four levels at k=0: [0.147 1.164 1.203 1.209] eV
   middle two: splitting 0.039 eV, weight on threefold atoms 0.007
   free orbitals saturated: filled to 0.147, empty from 1.165 eV
   of the four levels, inside that saturated gap: 0
   threefold atoms shifted by -0.52 eV: [0.144 1.038 1.039 1.162] eV
   middle two then have weight 0.642 on threefold atoms
chosen screw dislocation density 1e+07 cm^-2
broken bonds if none pair 5.21e+14 cm^-3
broken bonds at unpaired fraction 0.02: 1.04e+13 cm^-3
screened repulsion (permittivity 11.7): at distance d 0.52 eV, at distance b 0.32 eV
thermal energy at 300 K 0.0259 eV
success
```
